# Interface Phonon Energies of a Semiconductor Touching a Two-Resonance Dielectric: a program that tests the result

```python
"""Interface (surface-optical, SO) modes of a semiconductor touching a dielectric
with two transverse optical (TO) resonances.

Result under test: with x = (mode energy)^2, x_j = (TO energy j)^2 and
S = eps_s + eps_inf, the zeros of eps_s + eps_ox are
  x = (u1+u2)/2 -+ sqrt(((u1-u2)/2)^2 + f1*f2*x1*x2/S^2),  u_j = x_j*(1+f_j/S),
where eps_ox = eps_inf + sum_j f_j*x_j/(x_j-x).
eps_s: semiconductor permittivity; f_j: static strength of resonance j.
Energies are in meV, lengths in nm, sheet densities in nm^-2 inside the code.
The independent road diagonalizes polarization oscillators coupled by Poisson's
equation on a grid; it never uses the interface condition.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq


def closed_form(eps_s, eps_inf, f1, f2, to1, to2):
    """Two interface-mode energies from the quadratic."""
    total = eps_s + eps_inf
    x1, x2 = to1**2, to2**2
    u1, u2 = x1 * (1 + f1 / total), x2 * (1 + f2 / total)
    root = np.sqrt(((u1 - u2) / 2)**2 + f1 * f2 * x1 * x2 / total**2)
    return np.sqrt(np.array([(u1 + u2) / 2 - root, (u1 + u2) / 2 + root]))


def polynomial_modes(constant, poles, weights):
    """Energies where constant + sum_j weights_j/(poles_j - x) = 0."""
    poly = np.poly1d([constant])
    for p in poles:
        poly = poly * np.poly1d([-1.0, p])
    for j, w in enumerate(weights):
        term = np.poly1d([w])
        for k, p in enumerate(poles):
            if k != j:
                term = term * np.poly1d([-1.0, p])
        poly = poly + term
    roots = poly.roots
    assert np.max(np.abs(np.imag(roots))) < 1e-7
    return np.sqrt(np.sort(np.real(roots)))


def grid_modes(q, layers, static_sheet=0.0, cold_sheet=0.0, cells=60):
    """Nondegenerate levels of a layered stack between two grounded planes.

    layers: (thickness, background permittivity, [(TO energy, strength), ...]).
    A carrier sheet, if any, lies between the first and second layers.
    """
    nodes = cells * len(layers) + 1
    stiffness = np.zeros((nodes, nodes))
    rows, squares = [], []
    for i, (thickness, eps, resonances) in enumerate(layers):
        h = thickness / cells
        for c in range(cells):
            left = i * cells + c
            grad_z, grad_x = np.zeros(nodes), np.zeros(nodes)
            grad_z[left], grad_z[left + 1] = -1 / h, 1 / h
            grad_x[left] = grad_x[left + 1] = q / 2
            for grad in (grad_z, grad_x):
                b = np.sqrt(h) * grad
                pair = slice(left, left + 2)
                stiffness[pair, pair] += eps * np.outer(b[pair], b[pair])
                for energy, strength in resonances:
                    rows.append(np.sqrt(strength) * energy * b)
                    squares.append(energy**2)
    stiffness[cells, cells] += static_sheet
    if cold_sheet > 0:
        b = np.zeros(nodes)
        b[cells] = q
        rows.append(np.sqrt(cold_sheet) * b)
        squares.append(0.0)
    coupling = np.array(rows)[:, 1:-1]
    response = np.linalg.solve(stiffness[1:-1, 1:-1], coupling.T)
    dynamical = np.diag(squares) + coupling @ response
    values = np.linalg.eigvalsh((dynamical + dynamical.T) / 2)
    energies = np.sqrt(np.clip(values, 0, None))
    gaps = np.concatenate(([np.inf], np.diff(energies), [np.inf]))
    return energies[(gaps[:-1] > 1e-3) & (gaps[1:] > 1e-3)]


def same(a, b, tol=1e-3):
    """Same number of modes, energies equal within tol (meV)."""
    assert len(a) == len(b), (a, b)
    assert np.max(np.abs(np.asarray(a) - np.asarray(b))) < tol, (a, b)


# Rough typical parameters for silicon and hafnium dioxide
eps_s, eps_0, eps_i, eps_inf = 11.7, 22.0, 6.6, 5.0
to1, to2 = 12.0, 48.0
f1, f2 = eps_0 - eps_i, eps_i - eps_inf
S = eps_s + eps_inf
oxide_res = [(to1, f1), (to2, f2)]
temperature, mass = 300.0, 0.19
kT = const.k * temperature / const.e * 1e3
hbar2_m = const.hbar**2 / (mass * const.m_e) / const.e * 1e21   # meV nm^2
e2_eps = const.e / const.epsilon_0 * 1e12                      # meV nm
q_th = np.sqrt(2 * kT / hbar2_m)
q_small = 0.05
so = closed_form(eps_s, eps_inf, f1, f2, to1, to2)
lo = closed_form(0.0, eps_inf, f1, f2, to1, to2)

# Main test: full diagonalization at two wave vectors
grid_results = []
for q in (q_th, q_small):
    deep = 12 / q
    found = grid_modes(q, [(deep, eps_s, []), (deep, eps_inf, oxide_res)])
    same(found, so, 1e-5)
    grid_results.append(found)

# Random parameters: bracketed zeros of the dielectric sum itself
rng = np.random.default_rng(4)


def zeros_of_sum(es, ei, g1, g2, a, b):
    def total(x):
        return es + ei + g1 * a / (a - x) + g2 * b / (b - x)
    top = b * (1.1 + (g1 + g2) / (es + ei))
    low = brentq(total, a * (1 + 1e-9), b * (1 - 1e-9), xtol=1e-11)
    high = brentq(total, b * (1 + 1e-9), top, xtol=1e-11)
    return np.array([low, high])


trials = 200
for _ in range(trials):
    es, ei = rng.uniform(2, 17), rng.uniform(1.5, 6)
    g1, g2 = rng.uniform(0.3, 20, 2)
    e1 = rng.uniform(10, 50)
    e2 = e1 * rng.uniform(1.1, 4)
    a, b = e1**2, e2**2
    x_so = zeros_of_sum(es, ei, g1, g2, a, b)
    x_lo = zeros_of_sum(0.0, ei, g1, g2, a, b)
    same(np.sqrt(x_so), closed_form(es, ei, g1, g2, e1, e2), 1e-6)
    ratio = (es + ei + g1 + g2) / (es + ei)
    assert abs(x_so[0] * x_so[1] / (a * b) / ratio - 1) < 1e-8
    assert a < x_so[0] < x_lo[0] < b < x_so[1] < x_lo[1]
    assert x_so[0] < a * (es + ei + g2 + g1) / (es + ei + g2)
    assert x_so[1] > b * (es + ei + g2) / (es + ei)

# Metal gate on a thin oxide
t_ox = 3.0
eps_gate = eps_s * np.tanh(q_th * t_ox)
so_gate = closed_form(eps_gate, eps_inf, f1, f2, to1, to2)
deep = 12 / q_th
same(grid_modes(q_th, [(deep, eps_s, []), (t_ox, eps_inf, oxide_res)]), so_gate)

# Thin interlayer with constant permittivity
d_layer, eps_l = 0.7, 3.9
T = np.tanh(q_th * d_layer)
eps_layer = eps_l * (eps_s + eps_l * T) / (eps_l + eps_s * T)
so_layer = closed_form(eps_layer, eps_inf, f1, f2, to1, to2)
same(grid_modes(q_th, [(deep, eps_s, []), (d_layer, eps_l, []),
                       (deep, eps_inf, oxide_res)]), so_layer)

# Carriers: two valleys, two spins, one subband
dos = 2 / (np.pi * hbar2_m)
carrier_results = []
for n_cm in (1e11, 1e13):
    n = n_cm * 1e-14
    dn_dmu = dos * (1 - np.exp(-n / (dos * kT)))
    mu = kT * np.log(np.expm1(n / (dos * kT)))
    step = 1e-3 * kT
    n_up, n_down = [dos * kT * np.log1p(np.exp((mu + s) / kT))
                    for s in (step, -step)]
    assert abs((n_up - n_down) / (2 * step) / dn_dmu - 1) < 1e-5
    screen = e2_eps * dn_dmu
    static = closed_form(eps_s + screen / q_th, eps_inf, f1, f2, to1, to2)
    same(grid_modes(q_th, [(deep, eps_s, []), (deep, eps_inf, oxide_res)],
                    static_sheet=screen), static)
    drive = hbar2_m * n * e2_eps
    cold = polynomial_modes(S, [to1**2, to2**2, 0.0],
                            [f1 * to1**2, f2 * to2**2, drive * q_small])
    far = 12 / q_small
    same(grid_modes(q_small, [(far, eps_s, []), (far, eps_inf, oxide_res)],
                    cold_sheet=drive), cold)
    carrier_results.append((n_cm, screen / q_th, static, cold))
spread_th = hbar2_m * q_th * q_th
spread_small = hbar2_m * q_small * q_th
fermi_small = hbar2_m * q_small * np.sqrt(np.pi * 0.1)

# Polar channel: GaAs with rough typical parameters
ga_inf, ga_to, ga_lo = 10.9, 33.0, 36.0
ga_f = ga_inf * ((ga_lo / ga_to)**2 - 1)
polar = polynomial_modes(ga_inf + eps_inf, [to1**2, to2**2, ga_to**2],
                         [f1 * to1**2, f2 * to2**2, ga_f * ga_to**2])
same(grid_modes(q_th, [(deep, ga_inf, [(ga_to, ga_f)]),
                       (deep, eps_inf, oxide_res)]), polar)

# Common damping of both resonances
gamma = 5.0
damped = -0.5j * gamma + np.sqrt(so**2 - gamma**2 / 4)
for w in damped:
    value = S + sum(f * e**2 / (e**2 - w**2 - 1j * gamma * w)
                    for e, f in oxide_res)
    assert abs(value) < 1e-9

eps0_alt = 18.0
so_alt = closed_form(eps_s, eps_inf, eps0_alt - eps_i, f2, to1, to2)
retard = eps_s * (so[1] * 1e-3 * const.e / (const.hbar * const.c * q_th * 1e9))**2
to_cm = const.e * 1e-3 / (const.h * const.c * 100)
uncoupled = np.array([to1 * np.sqrt(1 + f1 / S), to2 * np.sqrt(1 + f2 / S)])
separated = np.array([to1 * np.sqrt((eps_s + eps_0) / (eps_s + eps_i)),
                      to2 * np.sqrt((eps_s + eps_i) / (eps_s + eps_inf))])
occupation = 1 / np.expm1(so / kT)
eps_at_so = [eps_inf + sum(f * e**2 / (e**2 - w**2) for e, f in oxide_res)
             for w in so]


def show(label, values, unit="meV", digits=2):
    numbers = ", ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))
    print(f"{label}: {numbers} {unit}".rstrip())


show("Si permittivity", eps_s, "")
show("HfO2 permittivity static, middle, high", [eps_0, eps_i, eps_inf], "")
show("TO energies", [to1, to2])
show("strengths f1, f2", [f1, f2], "")
show("S = eps_s + eps_inf", S, "")
show("quadratic: coefficient of x^2", S, "")
show("quadratic: minus coefficient of x",
     S * (to1**2 + to2**2) + f1 * to1**2 + f2 * to2**2, "meV^2", 1)
show("quadratic: constant term", to1**2 * to2**2 * (S + f1 + f2), "meV^4", 0)
show("u1, u2", uncoupled**2, "meV^2", 1)
show("coupling sqrt(f1 f2 x1 x2)/S", np.sqrt(f1 * f2) * to1 * to2 / S, "meV^2", 1)
show("roots x-, x+", so**2, "meV^2", 1)
show("SO energies", so, "meV", 3)
show("SO wavenumbers", so * to_cm, "cm^-1", 1)
show("LO energies", lo)
show("HfO2 permittivity at SO energies", eps_at_so, "", 4)
show("product ratio x-x+/(x1x2)", (so[0] * so[1] / (to1 * to2))**2, "", 4)
show("sqrt(u1), sqrt(u2)", uncoupled, "meV", 3)
show("separated-resonance estimates", separated, "meV", 3)
show("thermal wave vector at 300 K", q_th, "nm^-1", 3)
show("small wave vector", q_small, "nm^-1", 3)
show("grid SO energies, thermal q", grid_results[0], "meV", 3)
show("grid SO energies, small q", grid_results[1], "meV", 3)
print(f"random parameter sets passed: {trials}")
show("kT at 300 K", kT)
show("thermal occupations at 300 K", occupation, "", 3)
show("gate at oxide thickness", t_ox, "nm", 1)
show("gate: effective eps_s", eps_gate, "")
show("gate: SO energies", so_gate)
show("interlayer thickness", d_layer, "nm", 1)
show("interlayer permittivity", eps_l, "", 1)
show("interlayer: effective eps_s", eps_layer, "")
show("interlayer: SO energies", so_layer)
for n_cm, added, static, cold in carrier_results:
    print(f"carrier density: {n_cm:.0e} cm^-2")
    show("  static screening adds to eps_s", added, "")
    show("  static limit, thermal q, modes", static)
    show("  cold limit, small q, modes", cold)
show("hbar q v, thermal v, thermal q", spread_th)
show("hbar q v, thermal v, small q", spread_small)
show("hbar q v, Fermi v at 1e13 cm^-2, small q", fermi_small)
show("GaAs high-frequency permittivity", ga_inf, "", 1)
show("GaAs TO, LO energies", [ga_to, ga_lo])
show("GaAs/HfO2 interface modes", polar)
show("damping gamma", gamma)
show("damped SO energies, real part", damped.real)
show("alternative HfO2 static permittivity", eps0_alt, "", 1)
show("SO energies with that value", so_alt)
print(f"retardation parameter eps_s (w/cq)^2, upper mode: {retard:.1e}")
print("all good")
```

Printed output:

```
Si permittivity: 11.70
HfO2 permittivity static, middle, high: 22.00, 6.60, 5.00
TO energies: 12.00, 48.00 meV
strengths f1, f2: 15.40, 1.60
S = eps_s + eps_inf: 16.70
quadratic: coefficient of x^2: 16.70
quadratic: minus coefficient of x: 46785.6 meV^2
quadratic: constant term: 11180851 meV^4
u1, u2: 276.8, 2524.7 meV^2
coupling sqrt(f1 f2 x1 x2)/S: 171.2 meV^2
roots x-, x+: 263.8, 2537.7 meV^2
SO energies: 16.243, 50.376 meV
SO wavenumbers: 131.0, 406.3 cm^-1
LO energies: 21.47, 56.28 meV
HfO2 permittivity at SO energies: -11.7000, -11.7000
product ratio x-x+/(x1x2): 2.0180
sqrt(u1), sqrt(u2): 16.637, 50.247 meV
separated-resonance estimates: 16.284, 50.247 meV
thermal wave vector at 300 K: 0.359 nm^-1
small wave vector: 0.050 nm^-1
grid SO energies, thermal q: 16.243, 50.376 meV
grid SO energies, small q: 16.243, 50.376 meV
random parameter sets passed: 200
kT at 300 K: 25.85 meV
thermal occupations at 300 K: 1.144, 0.166
gate at oxide thickness: 3.0 nm
gate: effective eps_s: 9.27
gate: SO energies: 16.79, 50.79 meV
interlayer thickness: 0.7 nm
interlayer permittivity: 3.9
interlayer: effective eps_s: 7.28
interlayer: SO energies: 17.35, 51.26 meV
carrier density: 1e+11 cm^-2
  static screening adds to eps_s: 1.93
  static limit, thermal q, modes: 15.89, 50.12 meV
  cold limit, small q, modes: 3.22, 16.52, 50.40 meV
carrier density: 1e+13 cm^-2
  static screening adds to eps_s: 73.00
  static limit, thermal q, modes: 12.97, 48.43 meV
  cold limit, small q, modes: 11.62, 41.21, 56.04 meV
hbar q v, thermal v, thermal q: 51.70 meV
hbar q v, thermal v, small q: 7.20 meV
hbar q v, Fermi v at 1e13 cm^-2, small q: 11.24 meV
GaAs high-frequency permittivity: 10.9
GaAs TO, LO energies: 33.00, 36.00 meV
GaAs/HfO2 interface modes: 15.90, 34.93, 50.77 meV
damping gamma: 5.00 meV
damped SO energies, real part: 16.05, 50.31 meV
alternative HfO2 static permittivity: 18.0
SO energies with that value: 15.26, 50.34 meV
retardation parameter eps_s (w/cq)^2, upper mode: 5.9e-06
all good
```
